# Oxygen chemical potential of an electrode in equilibrium with liquid water: verification in Python

```python
"""
Result under test: an electrode exchanging oxygen with liquid water has
    dmu_O = mu_O - mu_O2(standard)/2 = 2 e (U_RHE - E0),  E0 = 1.23 V at 298 K,
where U_RHE is the potential against a 1 bar hydrogen electrode in the same
solution and E0 = -(formation free energy of liquid water)/(2 e).
Energies are in eV per particle, so e times a potential in V is a number in eV.
Measured thermochemical data are inputs; E0 is computed from them in two ways.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln, logsumexp

e = const.e
k_eV = const.k / e
T0, T_hot = 298.15, 353.15            # K
p0 = 1.0e5                            # Pa, standard pressure
J_mol = 1.0 / (const.N_A * e)         # eV per particle for 1 J/mol
wavenumber = const.h * const.c * 100 / e   # eV for 1 cm^-1

# ---- measured inputs -------------------------------------------------------
H_liquid = -285830 * J_mol            # formation enthalpy of liquid water
H_vapour = -241826 * J_mol            # formation enthalpy of water vapour
S_table = {"H2": 130.68 * J_mol, "O2": 205.15 * J_mol, "H2O": 188.83 * J_mol}
S_liquid = 69.95 * J_mol              # entropy of liquid water, eV/K
Cp_liquid = 75.3 * J_mol              # heat capacity of liquid water, eV/K
p_sat = {T0: 3170.0, T_hot: 47400.0}  # Pa, vapour pressure of water
mass_u = {"H2": 2.016, "O2": 31.998, "H2O": 18.015}
vibrations = {"H2": [4161.0], "O2": [1556.0], "H2O": [1595.0, 3657.0, 3756.0]}


def rotation_sum(gas, T):
    """Rotational partition function without nuclear-spin entropy."""
    if gas == "H2O":
        A, B, C = 27.88, 14.51, 9.285
        x = k_eV * T / wavenumber
        return np.sqrt(np.pi * x**3 / (A * B * C)) / 2
    J = np.arange(0, 200)
    if gas == "H2":                   # para (even J) and ortho (odd J)
        B, weight = 59.33, np.where(J % 2 == 0, 0.25, 0.75)
    else:                             # oxygen-16: only odd J occur
        B, weight = 1.438, np.where(J % 2 == 1, 1.0, 0.0)
    level = B * J * (J + 1) * wavenumber
    level = level - level[weight > 0].min()
    occupied = weight > 0
    return np.sum((weight * (2 * J + 1))[occupied]
                  * np.exp(-level[occupied] / (k_eV * T)))


def gibbs(gas, T):
    """Standard Gibbs energy per molecule minus its enthalpy at 0 K, eV."""
    m = mass_u[gas] * const.atomic_mass
    translation = (2 * np.pi * m * const.k * T / const.h**2)**1.5 * const.k * T / p0
    vibration = np.prod([1 / (1 - np.exp(-v * wavenumber / (k_eV * T)))
                         for v in vibrations[gas]])
    spin = 3 if gas == "O2" else 1
    return -k_eV * T * np.log(translation * rotation_sum(gas, T) * vibration * spin)


def entropy(gas, T, step=0.5):
    return -(gibbs(gas, T + step) - gibbs(gas, T - step)) / (2 * step)


def heat_capacity(gas, T, step=1.0):
    second = (gibbs(gas, T + step) - 2 * gibbs(gas, T) + gibbs(gas, T - step)) / step**2
    return -T * second


gases = ("H2", "O2", "H2O")
S_stat = {gas: entropy(gas, T0) for gas in gases}
for gas in gases:                     # rigid-rotor, harmonic model: 0.3 J/(mol K)
    assert abs(S_stat[gas] - S_table[gas]) < 0.3 * J_mol, gas

# ---- E0, first road: calorimetry of the liquid -----------------------------
dS_liquid = S_liquid - S_table["H2"] - S_table["O2"] / 2
dCp = Cp_liquid - heat_capacity("H2", T0) - heat_capacity("O2", T0) / 2


def water_free_energy_liquid_road(T):
    return (H_liquid + dCp * (T - T0)) - T * (dS_liquid + dCp * np.log(T / T0))


dG_water = water_free_energy_liquid_road(T0)
E0 = -dG_water / 2
E_hot = -water_free_energy_liquid_road(T_hot) / 2

# ---- E0, second road: partition functions and vapour pressure --------------
thermal = {gas: gibbs(gas, T0) + T0 * S_stat[gas] for gas in gases}
H_vapour_0K = H_vapour - (thermal["H2O"] - thermal["H2"] - thermal["O2"] / 2)


def mu_water(T):
    """Liquid water equals its saturated vapour; elements at 0 K are the zero."""
    return H_vapour_0K + gibbs("H2O", T) + k_eV * T * np.log(p_sat[T] / p0)


def E_vapour_road(T):
    return -(mu_water(T) - gibbs("H2", T) - gibbs("O2", T) / 2) / 2


assert abs(E_vapour_road(T0) - E0) < 0.002      # V, gas-model and data accuracy
assert abs(E_vapour_road(T_hot) - E_hot) < 0.002
assert abs(E0 - 1.23) < 0.005                   # the rounded value in the law

# ---- Central law: explicit sum over O2 molecules in a small vessel ---------
volume = 1.0e5 * 1e-27                          # m^3
N_standard = p0 * volume / (const.k * T0)
N = np.arange(0, 20001)


def dmu_from_ensemble(U_SHE, pH):
    """Each O2 costs 2 H2O and releases 4 protons and 4 electrons."""
    mu_proton = gibbs("H2", T0) / 2 - k_eV * T0 * np.log(10) * pH
    mu_electron = -U_SHE                        # standard hydrogen electrode: 0
    cost = gibbs("O2", T0) - 2 * mu_water(T0) + 4 * (mu_proton + mu_electron)
    log_weight = N * (np.log(N_standard) - cost / (k_eV * T0)) - gammaln(N + 1)
    probability = np.exp(log_weight - logsumexp(log_weight))
    mean_N = np.sum(N * probability)
    return 0.5 * k_eV * T0 * np.log(mean_N / N_standard), mean_N


pH_volt = k_eV * T0 * np.log(10)
ensemble_rows = []
for U_SHE, pH in ((1.19, 0), (0.80, 7), (0.45, 13)):
    U_RHE = U_SHE + pH_volt * pH
    measured, mean_N = dmu_from_ensemble(U_SHE, pH)
    law = 2 * (U_RHE - E0)
    assert abs(measured - law) < 0.004          # eV, twice the tolerance on E0
    ensemble_rows.append((pH, U_SHE, U_RHE, mean_N, measured, law))
slope = (dmu_from_ensemble(1.23, 0)[0] - dmu_from_ensemble(1.19, 0)[0]) / 0.04
assert abs(slope - 2) < 1e-5

# ---- Link to a computed 0 K energy of the O2 molecule ----------------------
thermal_shift = gibbs("O2", T0) / 2
table_shift = (8683 * J_mol - T0 * S_table["O2"]) / 2   # tabulated H(298)-H(0)
assert abs(thermal_shift - table_shift) < 0.001
zero_point = 0.5 * vibrations["O2"][0] * wavenumber / 2

# ---- Worked example: iridium anode -----------------------------------------
dG_oxide = -2.0                                 # eV per IrO2, rough value


def half_reaction(U):
    """Ir + 2 H2O -> IrO2 + 4 (proton + electron), free energy in eV."""
    return (dG_oxide + gibbs("O2", T0) - 2 * mu_water(T0)
            + 4 * (gibbs("H2", T0) / 2 - U))


U_onset = E0 + dG_oxide / 4
U_root = brentq(half_reaction, -1.0, 3.0)
assert abs(U_root - U_onset) < 0.002
assert half_reaction(U_onset - 0.1) > 0 > half_reaction(U_onset + 0.1)

# ---- Sizes of neglected effects --------------------------------------------
U_work = 1.50
shift_hot = 2 * (E0 - E_hot)
onset_hot = E_hot + (dG_oxide + S_table["O2"] * (T_hot - T0)) / 4
activity, p_liquid = 0.9, 30e5
shift_activity = k_eV * T0 * np.log(activity)
shift_pressure = 18.0e-6 * (p_liquid - p0) * J_mol     # 18 cm^3/mol of water
current, resistance = 1.0, 0.05                        # A/cm^2, ohm cm^2
shift_ohmic = -2 * current * resistance
oxide_error = 0.2

# ---- Output ----------------------------------------------------------------
print(f"temperature {T0:.2f} K, kT = {k_eV*T0:.5f} eV")
print(f"input: formation enthalpy, liquid water {H_liquid:.4f} eV")
print(f"input: formation enthalpy, water vapour {H_vapour:.4f} eV")
print(f"input: T*S of liquid water {T0*S_liquid:.4f} eV")
for gas in gases:
    print(f"T*S of {gas} gas: table {T0*S_table[gas]:.4f} eV, "
          f"partition function {T0*S_stat[gas]:.4f} eV")
print(f"input: vapour pressure / 1 bar at 298 K: {p_sat[T0]/p0:.4f}")
print(f"input: vapour pressure / 1 bar at 353 K: {p_sat[T_hot]/p0:.3f}")
print(f"T*(formation entropy), liquid water {T0*dS_liquid:.4f} eV")
print(f"formation free energy, liquid water {dG_water:.4f} eV")
print(f"E0 at 298 K, liquid road {E0:.4f} V")
print(f"E0 at 298 K, vapour road {E_vapour_road(T0):.4f} V")
print(f"E0 at 353 K, liquid road {E_hot:.4f} V")
print(f"E0 at 353 K, vapour road {E_vapour_road(T_hot):.4f} V")
print(f"error in dmu_O from rounding E0 to 1.23 V: {2*(E0-1.23):.4f} eV")
print(f"shift of RHE per pH unit {pH_volt:.5f} V")
print(f"vessel {volume*1e27:.0f} nm^3, O2 molecules at 1 bar {N_standard:.1f}")
for pH, U_SHE, U_RHE, mean_N, measured, law in ensemble_rows:
    print(f"pH {pH}: U_SHE {U_SHE:.2f} V, U_RHE {U_RHE:.4f} V, mean N {mean_N:.1f}")
    print(f"   dmu_O from sum {measured:.4f} eV, from law {law:.4f} eV")
print(f"slope of dmu_O with potential, from sum {slope:.5f} eV/V")
print(f"thermal part of mu_O2/2 from 0 K enthalpy {thermal_shift:.4f} eV")
print(f"harmonic estimate, zero-point energy of O2 per atom {zero_point:.4f} eV")
print(f"harmonic estimate, mu_O2/2 minus half electronic energy {thermal_shift+zero_point:.4f} eV")
print(f"Ir example: rough formation free energy of IrO2 {dG_oxide:.1f} eV")
print(f"onset of IrO2: law {U_onset:.3f} V, root {U_root:.3f} V (RHE)")
for U in (0.40, U_onset, U_work):
    dmu = 2 * (U - E0)
    log_p = 2 * dmu / (k_eV * T0 * np.log(10))
    print(f"U_RHE {U:.3f} V: dmu_O {dmu:.3f} eV, log10(pO2/bar) {log_p:.1f}")
    print(f"   free energy of Ir + 2 O -> IrO2: {dG_oxide-2*dmu:.3f} eV")
print(f"neglected: dmu_O shift at 353 K, own O2 zero {shift_hot:.4f} eV")
print(f"neglected: IrO2 onset at 353 K, O2 entropy only {onset_hot:.3f} V")
print(f"neglected: water activity {activity}: dmu_O shift {shift_activity:.4f} eV")
print(f"neglected: liquid at {p_liquid/1e5:.0f} bar: shift {shift_pressure:.5f} eV")
print(f"neglected: {current:.0f} A/cm2 through {resistance} ohm cm2: "
      f"shift {shift_ohmic:.2f} eV")
print(f"neglected: {oxide_error} eV error in IrO2 moves onset {oxide_error/4:.3f} V")
print("verified")
```

Running it gives:

```
temperature 298.15 K, kT = 0.02569 eV
input: formation enthalpy, liquid water -2.9624 eV
input: formation enthalpy, water vapour -2.5063 eV
input: T*S of liquid water 0.2162 eV
T*S of H2 gas: table 0.4038 eV, partition function 0.4036 eV
T*S of O2 gas: table 0.6339 eV, partition function 0.6339 eV
T*S of H2O gas: table 0.5835 eV, partition function 0.5832 eV
input: vapour pressure / 1 bar at 298 K: 0.0317
input: vapour pressure / 1 bar at 353 K: 0.474
T*(formation entropy), liquid water -0.5046 eV
formation free energy, liquid water -2.4578 eV
E0 at 298 K, liquid road 1.2289 V
E0 at 298 K, vapour road 1.2288 V
E0 at 353 K, liquid road 1.1831 V
E0 at 353 K, vapour road 1.1830 V
error in dmu_O from rounding E0 to 1.23 V: -0.0022 eV
shift of RHE per pH unit 0.05916 V
vessel 100000 nm^3, O2 molecules at 1 bar 2429.3
pH 0: U_SHE 1.19 V, U_RHE 1.1900 V, mean N 5.7
   dmu_O from sum -0.0777 eV, from law -0.0778 eV
pH 7: U_SHE 0.80 V, U_RHE 1.2141 V, mean N 245.2
   dmu_O from sum -0.0295 eV, from law -0.0296 eV
pH 13: U_SHE 0.45 V, U_RHE 1.2191 V, mean N 530.4
   dmu_O from sum -0.0195 eV, from law -0.0196 eV
slope of dmu_O with potential, from sum 2.00000 eV/V
thermal part of mu_O2/2 from 0 K enthalpy -0.2721 eV
harmonic estimate, zero-point energy of O2 per atom 0.0482 eV
harmonic estimate, mu_O2/2 minus half electronic energy -0.2239 eV
Ir example: rough formation free energy of IrO2 -2.0 eV
onset of IrO2: law 0.729 V, root 0.729 V (RHE)
U_RHE 0.400 V: dmu_O -1.658 eV, log10(pO2/bar) -56.0
   free energy of Ir + 2 O -> IrO2: 1.316 eV
U_RHE 0.729 V: dmu_O -1.000 eV, log10(pO2/bar) -33.8
   free energy of Ir + 2 O -> IrO2: 0.000 eV
U_RHE 1.500 V: dmu_O 0.542 eV, log10(pO2/bar) 18.3
   free energy of Ir + 2 O -> IrO2: -3.084 eV
neglected: dmu_O shift at 353 K, own O2 zero 0.0915 eV
neglected: IrO2 onset at 353 K, O2 entropy only 0.712 V
neglected: water activity 0.9: dmu_O shift -0.0027 eV
neglected: liquid at 30 bar: shift 0.00054 eV
neglected: 1 A/cm2 through 0.05 ohm cm2: shift -0.10 eV
neglected: 0.2 eV error in IrO2 moves onset 0.050 V
verified
```
